**Question.** In the totally symmetric stretching fundamental of an octahedral XY₆ process gas, take the rotational levels of one high $J$ in the upper vibrational state. Quartic centrifugal distortion gathers them in groups of six and eight. Which symmetry species does each group contain, down to which $K$ do the groups exist, and how does tunnelling split them?

---

**Answer.** The vector $\mathbf J$ precesses about one of six directed fourfold axes or one of eight directed threefold axes. Each group carries the representation of $O$ induced from the axis subgroup, and tunnelling between neighbouring axes splits it into irreducible species.

## 1. Premises and conventions

1. The molecule is a model XY₆ with a rigid octahedral equilibrium frame, in a nondegenerate, totally symmetric vibronic state. Its permutation-inversion group has 48 elements and is isomorphic to $O_h$. The element that corresponds to the inversion $i$ has the identity as its equivalent rotation, so it leaves rotational functions unchanged. The labels of $O$ therefore suffice, with a common subscript $g$ left out.
2. $\mathbf J$ is in units of $\hbar$. It denotes *minus* the body-frame components of the angular momentum, so that $[J_x,J_y]=iJ_z$. The Hamiltonian below is even in $\mathbf J$ and doesn't change with this sign. The space-fixed quantum number $M$ is held fixed, which leaves $2J+1$ states.
3. The Hamiltonian is
$$\hat H/h=f(\mathbf J^2)+T\,(J_x^4+J_y^4+J_z^4),\qquad T>0 ,$$
with $x,y,z$ along the fourfold axes. The term $f$ shifts all levels of one $J$ equally.
4. Precession is quantised by the Bohr–Sommerfeld rule, with a vector of length $\mathcal J=J+\tfrac12$.
5. Tunnelling is kept between nearest-neighbour axes and dropped between all others.

## 2. Where the groups exist

On the unit sphere $\mathbf n=\mathbf J/\mathcal J$ the anisotropic energy is $T\mathcal J^4 s$ with $s=n_x^4+n_y^4+n_z^4$. A stationary point under $\mathbf n^2=1$ obeys $n_i(n_i^2-\lambda)=0$, so its nonzero components have equal squares. This gives three kinds of point:

* $s=1$ on the six fourfold directions. It is the maximum, because $n_i^4\le n_i^2$.
* $s=\tfrac13$ on the eight threefold directions. It is the minimum, by the Cauchy–Schwarz inequality.
* $s=\tfrac12$ on the twelve twofold directions such as $(1,1,0)/\sqrt2$. A tilt $\theta$ towards $z$ gives $\tfrac12\cos^4\theta+\sin^4\theta\approx\tfrac12-\theta^2$. A turn $\delta$ towards $x$ gives $\tfrac12+\tfrac12\sin^2 2\delta$. These points are saddles.

The contour through the saddles follows from the identity
$$(x^2+y^2+z^2)^2-2(x^4+y^4+z^4)=(x+y+z)(-x+y+z)(x-y+z)(x+y-z).$$
For $s=\tfrac12$ the left side vanishes on the unit sphere. The contour thus consists of four great circles, each perpendicular to a threefold axis. They cut the sphere into six squares around the fourfold directions and eight triangles around the threefold ones.

An orbit around an axis encloses a solid angle $\Omega$. With the canonical pair $(J_\parallel,\varphi)$, where $J_\parallel$ is the component of $\mathbf J$ along that axis, the quantisation rule reads
$$\oint(\mathcal J-J_\parallel)\,d\varphi=\mathcal J\,\Omega=2\pi\left(J-K+\tfrac12\right)\quad\Longrightarrow\quad \frac{K}{\mathcal J}=1-\frac{\Omega}{2\pi},$$
with $K=J,J-1,\dots$ On a circular orbit $K$ is the projection of $\mathbf J$ on the axis. An orbit exists if its $\Omega$ is smaller than the area of its face.

Two of the great circles cross at each saddle, and their normals enclose an angle with cosine $\pm\tfrac13$. The area of a spherical square with corner angle $\alpha$ is $4\alpha-2\pi$. It must be positive, so $\alpha=\arccos(-\tfrac13)$, and the triangle's corner angle is $\pi-\alpha=\arccos\tfrac13$. Hence
$$\Omega_4=4\arccos(-\tfrac13)-2\pi,\qquad \Omega_3=3\arccos\tfrac13-\pi ,$$
and the conditions are

* fourfold axes: $K>\kappa_4\mathcal J$, with $\kappa_4=1-\Omega_4/2\pi=$ 0.784;
* threefold axes: $K>\kappa_3\mathcal J$, with $\kappa_3=1-\Omega_3/2\pi=$ 0.912.

A stricter condition asks that a *circular* cone with $\cos\vartheta=K/\mathcal J$ fit inside the face. The nearest edge lies at $\arcsin(1/\sqrt3)=$ 35.3° from a fourfold axis and at $\arcsin\tfrac13=$ 19.5° from a threefold axis. The cone fits if $K>\mathcal J\sqrt{2/3}$ or $K>\mathcal J\,\tfrac{2\sqrt2}{3}$, respectively. Both bounds lie above those from the areas.

## 3. Species in each group

Let $|z\rangle$ be the state localised on the orbit around $+z$. In the basis $|J,K\rangle$ quantised along $z$, the Hamiltonian is invariant under $C_4$ and conserves $K$ modulo 4, so
$$C_4|z\rangle=e^{-iK\pi/2}|z\rangle .$$
The rotations of $O$ carry $|z\rangle$ to the equivalent states on the other five directed axes. Symmetric orthonormalisation keeps these transformation properties, so the six states may be taken as orthonormal. They span the representation induced from the character $K$ of $C_4$. The eight states on threefold axes are induced in the same way from $C_3$, with phase $e^{-2\pi iK/3}$.

By Frobenius reciprocity, a species $\Gamma$ occurs in the induced representation as often as the character $K$ occurs in $\Gamma$ restricted to the axis group:
$$n_\Gamma^{(4)}=\tfrac14\left[\chi(E)+2\cos\tfrac{K\pi}{2}\,\chi(C_4)+(-1)^K\chi(C_4^2)\right],$$
$$n_\Gamma^{(3)}=\tfrac13\left[\chi(E)+2\cos\tfrac{2\pi K}{3}\,\chi(C_3)\right].$$

The characters of $O$ are

| | $E$ | $8C_3$ | $3C_4^2$ | $6C_4$ | $6C_2'$ |
|---|---|---|---|---|---|
| $A_1$ | 1 | 1 | 1 | 1 | 1 |
| $A_2$ | 1 | 1 | 1 | −1 | −1 |
| $E$ | 2 | −1 | 2 | 0 | 0 |
| $F_1$ | 3 | 0 | −1 | 1 | −1 |
| $F_2$ | 3 | 0 | −1 | −1 | 1 |

For $F_1$ and $K\equiv0$ modulo 4, for example, $n^{(4)}=\tfrac14(3+2-1)=1$; for $K\equiv2$ it is $\tfrac14(3-2-1)=0$. Inserting every row gives

* $K\bmod4=0$: $A_1+E+F_1$
* $K\bmod4=2$: $A_2+E+F_2$
* $K$ odd: $F_1+F_2$
* $K\bmod3=0$: $A_1+A_2+F_1+F_2$
* $K\bmod3=\pm1$: $E+F_1+F_2$

The dimensions add up to 6 in the first three lines and to 8 in the last two. No species occurs twice in a group.

## 4. Superfine splitting

**One amplitude suffices.** Neighbouring faces touch at a saddle, and the $C_2'$ rotation $R$ about that saddle exchanges their axes. For a fourfold site there are four such rotations $R_i$, about $(\pm1,0,1)$ and $(0,\pm1,1)$. They take $+z$ to $\pm x$ and $\pm y$. Define
$$S=\langle Rz|\hat H|z\rangle=\langle z|R\hat H|z\rangle .$$
For integer $J$, $R^2=1$, so $R$ is Hermitian as well as unitary. It commutes with $\hat H$, hence $S$ is real. The other $R_i$ are $C_4^mRC_4^{-m}$. In $\langle z|C_4^mRC_4^{-m}\hat H|z\rangle$ the phases of $|z\rangle$ cancel, so all four amplitudes equal $S$. With $W=\langle z|\hat H|z\rangle$, the Hamiltonian within the group acts as
$$\hat H|z\rangle=W|z\rangle+S\sum_{i=1}^{n}R_i|z\rangle ,\qquad n=4 .$$
A threefold site $(1,1,1)$ has $n=3$ neighbours, reached by the $C_2'$ rotations about $(1,1,0)$, $(1,0,1)$ and $(0,1,1)$. The same argument holds with $C_3$ in place of $C_4$.

**Energies.** Project this equation on a species $\Gamma$ of the group. The projector commutes with $\hat H$ and with the rotations. Since $\Gamma$ occurs once, Schur's lemma makes $\hat H$ a number $E_\Gamma$ on it. The projected, normalised $|z\rangle$ is the vector $e$ of $\Gamma$ that has the axis character $K$. Taking the scalar product with $e$ gives
$$E_\Gamma=W+nS\,r_\Gamma,\qquad r_\Gamma=\langle e|R|e\rangle .$$
All $R_i$ give the same $r_\Gamma$, because they're conjugate under the axis rotation and $e$ is its eigenvector.

**Models of the species.** $A_1$ has $R=1$ and $A_2$ has $R=-1$. $F_1$ is the space of ordinary vectors, and $F_2=A_2\otimes F_1$. $E$ is the space of triples $(a,b,c)$ with $a+b+c=0$, which rotations permute as they permute the axes $x,y,z$.

**Fourfold axes.** Take $R$ about $(1,0,1)$: $\hat x\to\hat z$, $\hat y\to-\hat y$, $\hat z\to\hat x$.

* $K\equiv0$. $A_1$: $r=1$. $F_1$: $e=\hat z$, so $r=\hat z\cdot\hat x=0$. $E$: $e=(-1,-1,2)/\sqrt6$ becomes $(2,-1,-1)/\sqrt6$, so $r=(-2+1-2)/6=-\tfrac12$.
* $K\equiv2$. $A_2$: $r=-1$. $F_2$: $e=\hat z$, so $r=0$. $E$: $e=(1,-1,0)/\sqrt2$ becomes $(0,-1,1)/\sqrt2$, so $r=\tfrac12$.
* $K$ odd. For $K\equiv1$ in $F_1$, $e=(\hat x+i\hat y)/\sqrt2$ and $Re=(\hat z-i\hat y)/\sqrt2$, so $r=\tfrac12(-i)(-i)=-\tfrac12$. In $F_2$ the factor $A_2$ changes the sign of $C_4$, which selects $(\hat x-i\hat y)/\sqrt2$, and it also changes the sign of $R$. The result is $r=+\tfrac12$. Complex conjugation gives the same values for $K\equiv3$.

**Threefold axes.** Take $R$ about $(1,1,0)$: $\hat x\leftrightarrow\hat y$, $\hat z\to-\hat z$, and let $\omega=e^{2\pi i/3}$. The factor $A_2$ is $+1$ for $C_3$ and $-1$ for $R$, so $r$ in $F_2$ is minus its value in $F_1$.

* $K\equiv0$. $A_1$: $r=1$. $A_2$: $r=-1$. $F_1$: $e=(1,1,1)/\sqrt3$, so $r=(1+1-1)/3=\tfrac13$. $F_2$: $r=-\tfrac13$.
* $K\equiv\pm1$. $E$: $e=(1,\omega,\omega^2)/\sqrt3$ or its conjugate, so $r=(\omega+\omega^2+1)/3=0$. $F_1$: the same components, now those of a vector, give $r=(\omega+\omega^2-1)/3=-\tfrac23$. $F_2$: $r=\tfrac23$.

Multiplying by $nS$ gives the result:

| axis | $K$ | levels |
|---|---|---|
| $C_4$ | $0\bmod4$ | $A_1$: $W+4S$; $F_1$: $W$; $E$: $W-2S$ |
| $C_4$ | $2\bmod4$ | $A_2$: $W-4S$; $F_2$: $W$; $E$: $W+2S$ |
| $C_4$ | odd | $F_1$: $W-2S$; $F_2$: $W+2S$ |
| $C_3$ | $0\bmod3$ | $A_1$: $W+3S$; $F_1$: $W+S$; $F_2$: $W-S$; $A_2$: $W-3S$ |
| $C_3$ | $\pm1\bmod3$ | $F_1$: $W-2S$; $E$: $W$; $F_2$: $W+2S$ |

$W$ and $S$ have their own values for each axis type and each $K$, and $S$ may have either sign. In every line the mean energy, weighted with the degeneracies, is $W$, as the diagonal elements of the matrix require.

## 5. Numerical illustration: a stretching fundamental of a model XY₆ gas

Take $J=$ 36 in the upper state of the totally symmetric fundamental, with an assumed $T=$ 10 Hz. The numbers below belong to this model.

**Matrix.** The operator identity
$$J_x^4+J_y^4=\tfrac12(J_x^2+J_y^2)^2+\tfrac12(J_x^2-J_y^2)^2,\qquad J_x^2-J_y^2=\tfrac12(J_+^2+J_-^2),$$
holds without reordering any factors. With $L=J(J+1)$ it gives the diagonal elements of $J_x^4+J_y^4+J_z^4$ as
$$K^4+\tfrac12(L-K^2)^2+\tfrac18\big\{[L-K(K+1)][L-(K+1)(K+2)]+[L-K(K-1)][L-(K-1)(K-2)]\big\}.$$
The remaining nonzero elements connect $K$ with $K+4$:
$$\tfrac18\sqrt{\prod_{m=0}^{3}\left[L-(K+m)(K+m+1)\right]} .$$
Here $K$ is the projection on $z$ and runs from $-J$ to $J$. Diagonalising this matrix of 73 rows uses neither localised states nor a tunnelling amplitude, so it tests the result.

**Expected groups.** The bounds of section 2 are $\kappa_4\mathcal J=$ 28.6 and $\kappa_3\mathcal J=$ 33.3. The value $K=J=$ 36 exceeds both. It is divisible by 4 and by 3. Since $T>0$, the highest six levels should be $A_1+E+F_1$ and the lowest eight $A_1+A_2+F_1+F_2$.

**Highest six levels.** From the top, the computed degeneracies are 1, 3 and 2, which identifies $A_1$, $F_1$ and $E$. The single level lies above the triplet, so $S>0$. The full width is $6S$, which gives $S/h=$ 0.0103 Hz.

| interval | diagonalisation (Hz) | from $S$ (Hz) |
|---|---|---|
| $A_1-F_1=4S$ | 0.0412 | 0.0412 |
| $F_1-E=2S$ | 0.0206 | 0.0206 |

**Lowest eight levels.** From the bottom, the degeneracies are 1, 3, 3 and 1. The set $\pm3S,\pm S$ doesn't change when $S$ changes sign, so the energies alone determine $|S|$. The full width $6|S|$ gives $|S|/h=$ 466 Hz, and the three intervals should each be $2|S|/h=$ 932 Hz. Diagonalisation gives, from the bottom, 927 Hz, 932 Hz and 937 Hz.

The sixfold and the eightfold intervals agree with the tunnelling formula within 1 %. The gap to the next level outside the group is 1710 kHz for the sixfold group and 1060 kHz for the eightfold one. Each gap exceeds the full width of its group, so both groups stand apart as clusters, with the tunnelling pattern as their superfine structure.